**Born-charge sum rule in a dissipationless metal**

The program tests \(\sum_\kappa Z_\kappa(\omega)=-i\omega\Omega\sigma(\omega)\) and its low-frequency limit \(\Omega D/\pi\). Here \(Z_\kappa\) is the cell current per velocity of sublattice \(\kappa\) at zero macroscopic field, \(\Omega\) is the cell volume, \(\sigma\) is the electronic conductivity with the nuclei held fixed and \(D\) is the Drude weight. For a one-dimensional mean-field metal with two unlike atoms, it asserts that the summed charges agree with the momentum response at finite frequency and with the Fermi velocity at low frequency; the low-frequency sum is 2.0069. It also asserts that omitting the induced mean field breaks the rule, and that real-time motion of one or both sublattices reproduces the charges. An insulating filling is required to give a vanishing low-frequency sum and the correct \(-\omega^2\) polarizability term. Further assertions cover the relaxation factor and the equality of the volume and Fermi-surface forms of the Drude weight for a nonparabolic band. With rough inputs for heavily doped n-type InP, the output gives a sum of 0.0051 e without scattering, and (0.0042 − 0.0014i) e at the phonon frequency with scattering and the interband term included.

## Numerical verification

```python
"""Sum rule for nonadiabatic Born charges in a dissipationless metal.

Result under test:  sum_kappa Z_kappa(w) = -i w Omega sigma(w), and for w -> 0
                    sum_kappa Z_kappa = Omega D / pi   (Re sigma = D delta(w) + ...)
Z_kappa : cell current per velocity of sublattice kappa, zero macroscopic field
Omega   : cell volume (cell length a in one dimension);  D : Drude weight
Hartree atomic units, electron charge -1, time factor exp(-i w t).
Test system: 1D crystal, two unlike atoms per cell, contact mean field U*n(x).
Then: the sum for a doped semiconductor in the regime of n-type InP.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import expit

# ---------------------------------------------------------------- 1D crystal
a = 8.0                          # cell length, bohr
U = 1.0                          # contact repulsion, hartree*bohr
M = 10                           # plane waves -M..M
strength = (2.0, 1.0)            # attraction of atoms A, B, hartree*bohr
width = (0.7, 0.9)               # Gaussian widths, bohr
position = (0.0, 0.4 * a)        # no inversion centre
m = np.arange(-M, M + 1)
G = 2 * np.pi * m / a
npw = len(m)
md = np.arange(-2 * M, 2 * M + 1)
Gd = 2 * np.pi * md / a
index = m[:, None] - m[None, :] + 2 * M
flat_index = index.ravel()


def atom_potential(s):
    """Fourier coefficients of the potential of sublattice s."""
    c = -strength[s] / a * np.exp(-0.5 * (Gd * width[s])**2 - 1j * Gd * position[s])
    c[2 * M] = 0.0
    return c


V_atom = [atom_potential(0), atom_potential(1)]


def mean_field(orbitals, weights):
    """Coefficients of U*(n - average n); orbitals are columns."""
    P = ((orbitals * weights) @ orbitals.conj().T).ravel()
    c = (np.bincount(flat_index, P.real, len(md))
         + 1j * np.bincount(flat_index, P.imag, len(md))) * U / a
    c[2 * M] = 0.0
    return c


def bands(k, potential):
    k = np.atleast_1d(k)
    H = np.zeros((len(k), npw, npw), complex) + potential[index]
    H[:, np.arange(npw), np.arange(npw)] += 0.5 * (k[:, None] + G)**2
    return np.linalg.eigh(H)


def ground_state(electrons):
    """Self-consistent ground state with 3 (metal) or 4 (insulator) electrons."""
    x, wx = np.polynomial.legendre.leggauss(12)
    h = np.pi / (2 * a)
    k = np.concatenate([h * (j + 0.5 + 0.5 * x) for j in (-2, -1, 0, 1)])
    w = np.tile(wx * 0.5 * h, 4) * 2 * a / (2 * np.pi)
    f = np.zeros((len(k), npw))
    f[:, 0] = 1.0
    f[:, 1] = 1.0 if electrons == 4 else (np.abs(k) > h)
    kk, bb = np.nonzero(f)
    vm = np.zeros(len(md), complex)
    for _ in range(600):
        e, C = bands(k, V_atom[0] + V_atom[1] + vm)
        new = mean_field(C[kk, :, bb].T, w[kk])
        error = np.max(np.abs(new - vm))
        if error < 1e-12:
            break
        vm = vm + 0.4 * (new - vm)
    assert error < 1e-12
    assert abs(np.sum(w[:, None] * f) - electrons) < 1e-12
    assert e[f > 0].max() < e[f == 0].min()      # lowest states are the filled ones
    return dict(k=k, w=w, f=f, e=e, C=C, vm=vm, kk=kk, bb=bb, N=electrons)


def operators(st):
    """Matrix elements of p, dV/du_A, dV/du_B, interband x, exp(iGx)."""
    C = st['C']
    Cd = C.conj().transpose(0, 2, 1)
    p = Cd @ ((st['k'][:, None] + G)[:, :, None] * C)
    gap = st['e'][:, None, :] - st['e'][:, :, None]
    active = st['f'][:, :, None] != st['f'][:, None, :]
    x = np.where(active, 1j * p / np.where(active, gap, 1.0), 0.0)
    ops = [p] + [Cd @ ((-1j * Gd * v)[index] @ C) for v in V_atom] + [x]
    for g in md[md != 0]:
        ops.append(Cd @ ((index - 2 * M == g).astype(complex) @ C))
    return np.array(ops)


def response(st, ops, omega):
    """Response of (p, W_A, W_B, x) to each other: full, and induced field omitted."""
    df = st['f'][:, :, None] - st['f'][:, None, :]
    de = st['e'][:, :, None] - st['e'][:, None, :] + omega
    F = st['w'][:, None, None] * np.where(df != 0, df / np.where(df != 0, de, 1.0), 0.0)
    n = len(ops)
    R = (ops * F).reshape(n, -1) @ ops.transpose(0, 1, 3, 2).reshape(n, -1).T
    minus = np.arange(n - 1, 3, -1)              # rows of exp(-iGx)
    induced = np.linalg.solve(np.eye(n - 4) - U / a * R[minus][:, 4:], R[minus][:, :4])
    return R[:4, :4] + U / a * R[:4, 4:] @ induced, R[:4, :4]


def born(R, core, omega):
    return np.array([core[s] + R[0, 1 + s] / (1j * omega) for s in (0, 1)])


metal = ground_state(3)
ops = operators(metal)
core = (2.0, 1.0)
w_low, w_mid = 1e-4, 0.05
R_low, bare_low = response(metal, ops, w_low)
R_mid, _ = response(metal, ops, w_mid)
Z_low, Z_mid = born(R_low, core, w_low), born(R_mid, core, w_mid)
Z_bare = born(bare_low, core, w_low)

kF, dk = np.pi / (2 * a), 1e-4
v_all = V_atom[0] + V_atom[1] + metal['vm']
e_pm = bands(np.array([kF - dk, kF + dk]), v_all)[0][:, 1]
vF = abs(e_pm[1] - e_pm[0]) / (2 * dk)
drude_sum = 2 * a * vF / np.pi                   # a*D/pi with D = 2 vF
conductivity_mid = 3 + R_mid[0, 0]               # -i w a sigma(w)
direct = [np.min((metal['e'][:, j] - metal['e'][:, i])[
    metal['f'][:, i] > metal['f'][:, j]]) for i, j in ((0, 1), (1, 2))]

assert abs(Z_low.sum() - drude_sum) < 1e-5
assert abs(Z_mid.sum() - conductivity_mid) < 1e-7
assert np.max(np.abs(Z_low.imag)) < 1e-6
assert 0.1 < drude_sum < 2.9                     # neither insulator nor free electrons
assert abs(Z_bare.sum() - drude_sum) > 1e-2      # induced field is needed

# insulating filling: zero sum, and -w^2 * polarizability at finite frequency
insulator = ground_state(4)
ops4 = operators(insulator)
core4, w4 = (3.0, 1.0), 5e-3
Z4_low = born(response(insulator, ops4, w_low)[0], core4, w_low)
Z4 = born(response(insulator, ops4, w4)[0], core4, w4)
alpha_cell = -response(insulator, ops4, 0.0)[0][3, 3].real
assert abs(Z4_low.sum()) < 1e-5
assert abs(Z4.sum().real / (-w4**2 * alpha_cell) - 1) < 5e-3


# ------------------------------------------------- real-time mean-field motion
def drive(st, moving, v_end, ramp=300.0, hold=60.0, dt=0.05):
    """Ramp sublattice velocities to v_end, hold; return cell current / v_end."""
    kk, bb = st['kk'], st['bb']
    psi = st['C'][kk, :, bb].T.copy()
    weights = st['w'][kk]
    momentum = G[:, None] + st['k'][kk][None, :]
    kinetic = 0.5 * momentum**2
    fixed = sum((V_atom[s] for s in (0, 1) if s not in moving), np.zeros(len(md), complex))
    mobile = sum(V_atom[s] for s in moving)
    charge = sum(core[s] for s in moving)
    old = now = mean_field(psi, weights)
    n_ramp, n_all = round(ramp / dt), round((ramp + hold) / dt)
    out = []
    for step in range(n_all):
        t = (step + 0.5) * dt
        s = min(t / ramp, 1.0)
        u = v_end * (ramp * (7 * s**5 - 14 * s**6 + 10 * s**7 - 2.5 * s**8)
                     + max(t - ramp, 0.0))
        V = (fixed + mobile * np.exp(-1j * Gd * u) + 1.5 * now - 0.5 * old)[index]
        term = psi
        for order in (1, 2, 3, 4):
            term = (-1j * dt / order) * (kinetic * term + V @ term)
            psi = psi + term
        old, now = now, mean_field(psi, weights)
        if step + 1 in (n_ramp, n_all):
            out.append(charge - np.sum(weights * momentum * np.abs(psi)**2) / v_end)
    return out, v_end * (0.5 * ramp + hold)


ZA_time, _ = drive(metal, (0,), 1e-6)
sum_time, distance = drive(metal, (0, 1), 5e-3)
# tolerances: finite ramp time, time-step error and terms of second order in velocity
assert max(abs(z - Z_low[0].real) for z in ZA_time) < 5e-3
assert max(abs(z - drude_sum) for z in sum_time) < 5e-3

# ------------------------------------ relaxation toward the moving lattice
def damping(wt):
    return -1j * wt / (1 - 1j * wt)


for wt in (0.1, 1.0, 3.0):                       # time in units of tau
    run = solve_ivp(lambda t, v: -(v - np.exp(-1j * wt * t)), (0, 25), [0j],
                    rtol=1e-9, atol=1e-11)
    lattice = np.exp(-1j * wt * 25)
    assert abs((lattice - run.y[0, -1]) / lattice - damping(wt)) < 1e-6

# ------------------------- doped semiconductor, regime of n-type InP (rough inputs)
bohr = sc.physical_constants['Bohr radius'][0]
Ha = sc.physical_constants['Hartree energy in eV'][0]
v_au = sc.physical_constants['atomic unit of velocity'][0]
n_cm3, mass, alpha_eV, a_nm = 1e19, 0.08, 0.6, 0.587
mobility, phonon_meV, T, eps_inf = 1000.0, 38.0, 300.0, 10.0
L_eV, L_mass = 0.6, 0.6                          # next valley: height, total DOS mass
n = n_cm3 * 1e6 * bohr**3
Omega = (a_nm * 1e-9 / bohr)**3 / 4
al = alpha_eV * Ha
kT = sc.k * T / sc.e / Ha
k_deg = (3 * np.pi**2 * n)**(1 / 3)
k = np.linspace(0, 6 * k_deg, 24001)
eps = (np.sqrt(1 + 2 * al * k**2 / mass) - 1) / (2 * al)
vel = k / mass / (1 + 2 * al * eps)


def density(mu):
    return simpson(k**2 * expit((mu - eps) / kT), x=k) / np.pi**2


mu = brentq(lambda y: density(y) - n, -1.0, 1.0)
occ = expit((mu - eps) / kT)
K_surface = simpson(k**2 * vel**2 * occ * (1 - occ) / kT, x=k) / (3 * np.pi**2)
v_num = np.gradient(eps, k, edge_order=2)
K_volume = simpson(occ * np.gradient(k**2 * v_num, k, edge_order=2), x=k) / (3 * np.pi**2)
assert abs(K_volume / K_surface - 1) < 1e-4
e_deg = (np.sqrt(1 + 2 * al * k_deg**2 / mass) - 1) / (2 * al)
v_deg = k_deg / mass / (1 + 2 * al * e_deg)
S_parabolic, S_cold, S_warm = Omega * n / mass, Omega * n * v_deg / k_deg, Omega * K_surface
m_opt = n / K_surface
tau = mobility * 1e-4 * m_opt * sc.m_e / sc.e
w_si = phonon_meV * 1e-3 * sc.e / sc.hbar
w_ph = phonon_meV * 1e-3 / Ha
factor = damping(w_si * tau)
interband = -w_ph**2 * Omega * (eps_inf - 1) / (4 * np.pi)
total = S_warm * factor + interband
n_L = 2 * (L_mass * kT / (2 * np.pi))**1.5 * np.exp(-(L_eV / Ha - mu) / kT)
length_nm = 2 * np.pi * v_deg * v_au / w_si * 1e9
light_um = 2 * np.pi * sc.c / w_si * 1e6

# ------------------------------------------------------------------- output
print("1D CRYSTAL (atomic units)")
print(f"cell length a = {a:.1f} bohr; B at {position[1]:.1f} bohr")
print(f"strengths A, B = {strength[0]:.1f}, {strength[1]:.1f} hartree bohr")
print(f"widths A, B = {width[0]:.1f}, {width[1]:.1f} bohr; U = {U:.1f} hartree bohr")
print(f"metal: N = {metal['N']}, core charges = {core[0]:.0f}, {core[1]:.0f} e")
print(f"lowest direct transitions on the k mesh = {direct[0]:.4f}, {direct[1]:.4f} hartree")
print(f"Fermi wavevector = {kF:.5f} 1/bohr")
print(f"Fermi velocity = {vF:.6f} a.u.")
print(f"Drude weight D = {2 * vF:.6f} a.u.")
print(f"a D/pi = {drude_sum:.6f} e")
print(f"Z_A at w = {w_low:.0e} hartree: {Z_low[0].real:.6f} e")
print(f"Z_B at w = {w_low:.0e} hartree: {Z_low[1].real:.6f} e")
print(f"Z_A + Z_B = {Z_low.sum().real:.6f} e")
print(f"same sum, induced field omitted = {Z_bare.sum().real:.6f} e")
print(f"Z_A + Z_B at w = {w_mid} hartree: {Z_mid.sum().real:.6f} e")
print(f"-i w a sigma at same w: {conductivity_mid.real:.6f} e")
print(f"real time, A moves: end of ramp {ZA_time[0]:.5f} e")
print(f"real time, A moves: after hold {ZA_time[1]:.5f} e")
print(f"real time, all move: end of ramp {sum_time[0]:.5f} e")
print(f"real time, all move: after hold {sum_time[1]:.5f} e")
print(f"distance moved by whole lattice = {distance:.3f} bohr")
print(f"insulator: N = {insulator['N']}, core charges = {core4[0]:.0f}, {core4[1]:.0f} e")
print(f"insulator Z_A, Z_B = {Z4_low[0].real:.5f}, {Z4_low[1].real:.5f} e")
print(f"insulator sum, magnitude = {abs(Z4_low.sum()):.1e} e")
print(f"insulator cell polarizability = {alpha_cell:.4f} a.u.")
print(f"insulator sum at w = {w4} hartree: {Z4.sum().real:.4e} e")
print(f"-w^2 polarizability at same w: {-w4**2 * alpha_cell:.4e} e")
print("DOPED SEMICONDUCTOR, REGIME OF n-TYPE InP (rough inputs)")
print(f"density = {n_cm3:.0e} cm^-3; band-edge mass = {mass} m_e")
print(f"nonparabolicity = {alpha_eV} 1/eV; lattice constant = {a_nm} nm")
print(f"mobility = {mobility:.0f} cm2/Vs; T = {T:.0f} K")
print(f"phonon energy = {phonon_meV:.0f} meV; eps_inf = {eps_inf:.0f}")
print(f"cell volume = {Omega * (bohr * 1e9)**3:.5f} nm^3")
print(f"chemical potential = {mu * Ha:.4f} eV; kT = {kT * Ha:.4f} eV")
print(f"sum, parabolic band = {S_parabolic:.6f} e")
print(f"sum, nonparabolic, 0 K = {S_cold:.6f} e")
print(f"sum, nonparabolic, {T:.0f} K = {S_warm:.6f} e")
print(f"optical mass = {m_opt:.4f} m_e")
print(f"bare plasma energy = {np.sqrt(4 * np.pi * K_surface) * Ha:.4f} eV")
print(f"relaxation time = {tau * 1e15:.1f} fs; w tau = {w_si * tau:.3f}")
print(f"damping factor = {factor.real:.4f} {factor.imag:+.4f} i")
print(f"interband term at phonon energy = {interband:.6f} e")
print(f"sum with both corrections = {total.real:.6f} {total.imag:+.6f} i e")
print(f"next valley: height {L_eV} eV, DOS mass {L_mass} m_e")
print(f"electrons in next valley / total = {n_L / n:.1e}")
print(f"Fermi velocity = {v_deg * v_au:.3e} m/s")
print(f"2 pi v_F / w = {length_nm:.1f} nm")
print(f"vacuum light wavelength at phonon energy = {light_um:.1f} um")
print("finished without a failed check")
```

Output:

```
1D CRYSTAL (atomic units)
cell length a = 8.0 bohr; B at 3.2 bohr
strengths A, B = 2.0, 1.0 hartree bohr
widths A, B = 0.7, 0.9 bohr; U = 1.0 hartree bohr
metal: N = 3, core charges = 2, 1 e
lowest direct transitions on the k mesh = 0.2078, 0.3361 hartree
Fermi wavevector = 0.19635 1/bohr
Fermi velocity = 0.394061 a.u.
Drude weight D = 0.788122 a.u.
a D/pi = 2.006936 e
Z_A at w = 1e-04 hartree: 1.037554 e
Z_B at w = 1e-04 hartree: 0.969382 e
Z_A + Z_B = 2.006936 e
same sum, induced field omitted = 1.059326 e
Z_A + Z_B at w = 0.05 hartree: 1.992485 e
-i w a sigma at same w: 1.992485 e
real time, A moves: end of ramp 1.03764 e
real time, A moves: after hold 1.03764 e
real time, all move: end of ramp 2.00679 e
real time, all move: after hold 2.00678 e
distance moved by whole lattice = 1.050 bohr
insulator: N = 4, core charges = 3, 1 e
insulator Z_A, Z_B = 0.50363, -0.50363 e
insulator sum, magnitude = 1.7e-06 e
insulator cell polarizability = 171.4307 a.u.
insulator sum at w = 0.005 hartree: -4.2926e-03 e
-w^2 polarizability at same w: -4.2858e-03 e
DOPED SEMICONDUCTOR, REGIME OF n-TYPE InP (rough inputs)
density = 1e+19 cm^-3; band-edge mass = 0.08 m_e
nonparabolicity = 0.6 1/eV; lattice constant = 0.587 nm
mobility = 1000 cm2/Vs; T = 300 K
phonon energy = 38 meV; eps_inf = 10
cell volume = 0.05057 nm^3
chemical potential = 0.1856 eV; kT = 0.0259 eV
sum, parabolic band = 0.006321 e
sum, nonparabolic, 0 K = 0.005148 e
sum, nonparabolic, 300 K = 0.005086 e
optical mass = 0.0994 m_e
bare plasma energy = 0.3724 eV
relaxation time = 56.5 fs; w tau = 3.264
damping factor = 0.9142 -0.2801 i
interband term at phonon energy = -0.000477 e
sum with both corrections = 0.004173 -0.001425 i e
next valley: height 0.6 eV, DOS mass 0.6 m_e
electrons in next valley / total = 1.3e-07
Fermi velocity = 7.855e+05 m/s
2 pi v_F / w = 85.5 nm
vacuum light wavelength at phonon energy = 32.6 um
finished without a failed check
```
